# Loss-limited resolution of a near-field silver superlens, and where it saturates: a numerical check

```python
"""
Near-field silver superlens: loss-limited transverse wavevector.

Result under test: for a slab of thickness d with permittivity -eps_h + i*eps2
in a host eps_h, the quasi-static image transfer falls to 1/2 at
    k_c = (1/d) ln(2 eps_h / eps2)      for eps2 << eps_h,
and this growth fades gradually, then stops, as the loss falls well below the
net real mismatch, in which detuning and retardation add with their signs.

Symbols: k transverse wavevector; eps slab permittivity relative to the host;
delta = eps2/eps_h; K = sqrt(eps_h)*omega/c (K = 0 is the quasi-static limit);
T amplitude transfer from source plane to image plane, whose distances from the
slab faces add up to d. Tests use d = 1; the example uses nm.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const


def solve_slab(k, eps, K, d):
    """Reflection and transmission of H from the four interface conditions."""
    decay_host = np.sqrt(complex(k * k - K * K))
    decay_slab = np.sqrt(complex(k * k - eps * K * K))
    q = decay_host / k
    p = decay_slab / (k * eps)
    E = np.exp(-decay_slab * d)
    # unknowns: reflected, slab wave from front, slab wave from back, transmitted
    matrix = np.array([[1, -1, -E, 0],
                       [q, p, -p * E, 0],
                       [0, E, 1, -1],
                       [0, -p * E, p, q]], dtype=complex)
    r, _, _, t = np.linalg.solve(matrix, np.array([-1, q, 0, 0], dtype=complex))
    return r, t, decay_host


def transfer(k, eps, K=0.0, d=1.0, mask=False):
    """Image transfer; mask=True: conducting mask d/2 before the slab."""
    r, t, decay_host = solve_slab(k, eps, K, d)
    T = t * np.exp(-decay_host * d)
    if mask:
        T = T / (1 - r * np.exp(-decay_host * d))
    return T


def cutoff_numeric(eps, K=0.0, d=1.0, level=0.5, mask=False):
    """Largest k with |T| = level, found by scanning down from large k."""
    def excess(k):
        return abs(transfer(k, eps, K, d, mask)) - level
    grid = np.linspace(14.0 / d, max(1.02 * K, 0.01 / d), 400)
    assert excess(grid[0]) < 0
    for upper, lower in zip(grid[:-1], grid[1:]):
        if excess(lower) >= 0:
            return brentq(excess, lower, upper, xtol=1e-13)
    raise AssertionError("no cutoff found")


def cutoff_closed(eps, d=1.0):
    """Derived quasi-static cutoff for any complex relative permittivity."""
    g = (eps + 1) ** 2 / (4 * eps)
    cosine = g.real / abs(g)
    return np.log(1 + (np.sqrt(3 + cosine ** 2) - cosine) / abs(g)) / (2 * d)


def ceiling_estimate(K, d=1.0):
    """Upper cutoff of a lossless matched slab limited by retardation."""
    return brentq(lambda y: y - np.log(2 * np.sqrt(3) * y * y / (K * d) ** 2),
                  2.0, 40.0) / d


def image_profile(x, k_grid, T_grid):
    """Image of a flat-spectrum line source, by trapezoidal quadrature."""
    f = T_grid * np.cos(k_grid * x)
    return np.sum((f[1:] + f[:-1]) * np.diff(k_grid)) / (2 * np.pi)


def image_closed(x, k_c, d):
    return np.sin(k_c * x) / (2 * d * np.sinh(np.pi * x / (2 * d)))


# Transfer function and unique cutoff, matched and detuned slabs
for eps in (-1 + 0.3j, -1 + 0.01j, -0.8 + 0.05j, -1.3 + 0.1j, -3 + 0.5j):
    for k in (0.1, 1.0, 3.0, 6.0):
        closed = 1 / (1 + (eps + 1) ** 2 / (4 * eps) * (np.exp(2 * k) - 1))
        assert abs(transfer(k, eps) / closed - 1) < 1e-9
    assert abs(cutoff_numeric(eps) - cutoff_closed(eps)) < 1e-8
    above = np.array([abs(transfer(k, eps)) > 0.5
                      for k in np.linspace(0.01, 12, 500)])
    assert np.count_nonzero(above[1:] != above[:-1]) == 1

# Matched slab: closed form, first correction, logarithmic slope, doubling
delta = 0.1
matched = 0.5 * np.log(1 + 4 * (np.sqrt(4 + 3 * delta ** 2) - 1) / delta ** 2)
assert abs(cutoff_numeric(-1 + 1j * delta) - matched) < 1e-9
correction = cutoff_numeric(-1 + 1j * delta) - np.log(2 / delta)
assert abs(correction / (delta ** 2 / 2) - 1) < 0.03
gain = cutoff_numeric(-1 + 1e-3j) - cutoff_numeric(-1 + 1e-2j)
assert abs(gain - np.log(10)) < 1e-4
ratio = cutoff_numeric(-1 + 0.5j * 0.02 ** 2) / cutoff_numeric(-1 + 0.02j)
assert abs(ratio - 2) < 1e-3

# Another threshold only shifts the cutoff by a constant
shifted = np.log(2 / 1e-3) + 0.5 * np.log(1 / 0.1 - 1)
assert abs(cutoff_numeric(-1 + 1e-3j, level=0.1) - shifted) < 1e-5

# Real mismatch stops the growth
for eta in (0.1, -0.1):
    limit = 0.5 * np.log(1 + 12 * (1 - eta) / eta ** 2)
    assert abs(cutoff_numeric(-1 + eta + 1e-6j) - limit) < 1e-6

# Retardation alone stops the growth
assert abs(cutoff_numeric(-1 + 0j, K=0.1) - ceiling_estimate(0.1)) < 5e-3
stall = cutoff_numeric(-1 + 1e-7j, K=0.1) - cutoff_numeric(-1 + 1e-6j, K=0.1)
assert abs(stall) < 1e-3

# Conducting mask d/2 before the slab shifts the low-loss cutoff by a constant
mask_shift = 0.5 * np.log((np.sqrt(21) - 3) / 2)
masked = cutoff_numeric(-1 + 1e-3j, mask=True)
assert abs(masked - np.log(2 / 1e-3) - mask_shift) < 2e-3

# Image profile; the neglected phase of T is of order delta
delta = 0.01
k_grid = np.linspace(1e-9, 14, 4001)
T_grid = np.array([transfer(k, -1 + 1j * delta) for k in k_grid])
for x in (0.05, 0.3, 0.7, 1.5):
    error = abs(image_profile(x, k_grid, T_grid)
                - image_closed(x, np.log(2 / delta), 1.0))
    assert error < 1.2 * delta / (2 * np.pi)

# Worked example: rough typical values for silver in a polymer resist
d = 30.0
wavelength = 365.0
eps_h = 2.4
eps2 = 0.3
delta = eps2 / eps_h
eps = -1 + 1j * delta
K = 2 * np.pi * np.sqrt(eps_h) / wavelength
k_log = np.log(2 / delta) / d
k_exact = cutoff_numeric(eps, d=d)
k_full = cutoff_numeric(eps, K, d)

print("INPUTS (rough typical values)")
print(f"film thickness d = {d:.0f} nm")
print(f"vacuum wavelength = {wavelength:.0f} nm")
print(f"host permittivity = {eps_h:.2f}")
print(f"silver permittivity = {-eps_h:.2f} + {eps2:.2f} i")
print(f"relative loss delta = {delta:.4f}")
print(f"host wavenumber K = {K:.5f} 1/nm")
print("QUASI-STATIC RESULT")
print(f"k_c d from logarithm = {k_log * d:.4f}")
print(f"k_c from logarithm = {k_log:.5f} 1/nm")
print(f"k_c from interface equations = {k_exact:.5f} 1/nm")
print(f"period 2 pi/k_c (logarithm) = {2 * np.pi / k_log:.1f} nm")
print(f"half-pitch (logarithm) = {np.pi / k_log:.1f} nm")
print(f"gain in k_c per decade of loss = {np.log(10) / d:.5f} 1/nm")
eps2_double = eps_h * delta ** 2 / 2
k_double = cutoff_numeric(-1 + 1j * eps2_double / eps_h, d=d)
print(f"eps'' needed to double k_c = {eps2_double:.5f}")
print(f"k_c solved at that eps'' = {k_double:.5f} 1/nm")
no_lens = np.exp(-2 * d * np.sqrt(k_log ** 2 - K ** 2))
print(f"retarded amplitude at k_c, film replaced by host = {no_lens:.5f}")

k_grid = np.linspace(1e-9, 14 / d, 4001)
T_grid = np.array([transfer(k, eps, d=d) for k in k_grid])
peak = abs(image_profile(0.0, k_grid, T_grid)) ** 2
half_numeric = brentq(lambda x: abs(image_profile(x, k_grid, T_grid)) ** 2
                      - peak / 2, 1e-3, np.pi / k_log)
half_closed = brentq(lambda x: image_closed(x, k_log, d) ** 2
                     - (k_log / np.pi) ** 2 / 2, 1e-3, np.pi / k_log)
print(f"line image FWHM of |Ex|^2, quadrature = {2 * half_numeric:.1f} nm")
print(f"line image FWHM of |Ex|^2, formula = {2 * half_closed:.1f} nm")

print("RETARDATION")
print(f"K^2/k_c^2 at the logarithmic cutoff = {(K / k_log) ** 2:.4f}")
print(f"k_c with retardation = {k_full:.5f} 1/nm")
print(f"period with retardation = {2 * np.pi / k_full:.1f} nm")
print("k d | abs(T) quasi-static | abs(T) retarded")
for kd in (1.5, 2.0, 2.5, 3.0, 3.5):
    print(f"{kd:.1f} | {abs(transfer(kd / d, eps, 0.0, d)):.3f}"
          f" | {abs(transfer(kd / d, eps, K, d)):.3f}")
print("eps'' | k_c quasi-static | k_c retarded (1/nm)")
for loss in (0.3, 0.1, 0.03, 0.01, 0.003, 0.001):
    relative = -1 + 1j * loss / eps_h
    print(f"{loss:.3f} | {cutoff_numeric(relative, d=d):.5f}"
          f" | {cutoff_numeric(relative, K, d):.5f}")
k_ceiling = cutoff_numeric(-1 + 0j, K, d)
print(f"lossless retarded ceiling = {k_ceiling:.5f} 1/nm")
print(f"ceiling from small-K estimate = {ceiling_estimate(K, d):.5f} 1/nm")
print(f"period at the ceiling = {2 * np.pi / k_ceiling:.1f} nm")

print("OTHER NEGLECTED EFFECTS (rough inputs)")
for change in (0.2, -0.2):
    k_detuned = cutoff_numeric(eps + change / eps_h, K, d)
    print(f"retarded k_c, eps' = {-eps_h + change:.1f}: {k_detuned:.5f} 1/nm")
fermi_velocity = 1.4e6
plasma_energy = 9.0
omega = 2 * np.pi * const.c / (wavelength * 1e-9)
omega_p = plasma_energy * const.e / const.hbar
face_rate = fermi_velocity / (d * 1e-9)
extra_loss = (-omega_p ** 2 / (omega * (omega + 1j * face_rate))).imag
eps_faces = -1 + 1j * (eps2 + extra_loss) / eps_h
print(f"Fermi velocity = {fermi_velocity:.1e} m/s")
print(f"free-electron plasma energy = {plasma_energy:.1f} eV")
print(f"added eps'' for an assumed face-collision rate v_F/d = {extra_loss:.4f}")
print(f"retarded k_c with it = {cutoff_numeric(eps_faces, K, d):.5f} 1/nm")
nonlocal_ratio = fermi_velocity * k_log * 1e9 / omega
print(f"nonlocality v_F k_c/omega = {nonlocal_ratio:.4f}")
roughness = 1.0
print(f"k_c times {roughness:.0f} nm roughness = {k_log * roughness:.4f}")
k_mask = cutoff_numeric(eps, d=d, mask=True)
print(f"quasi-static k_c with mask = {k_mask:.5f} 1/nm")
k_all = cutoff_numeric(eps_faces, K, d, mask=True)
print(f"k_c: retardation, faces, mask = {k_all:.5f} 1/nm")
print(f"period for that k_c = {2 * np.pi / k_all:.1f} nm")
print("all assertions hold")
```

Output:

```
INPUTS (rough typical values)
film thickness d = 30 nm
vacuum wavelength = 365 nm
host permittivity = 2.40
silver permittivity = -2.40 + 0.30 i
relative loss delta = 0.1250
host wavenumber K = 0.02667 1/nm
QUASI-STATIC RESULT
k_c d from logarithm = 2.7726
k_c from logarithm = 0.09242 1/nm
k_c from interface equations = 0.09268 1/nm
period 2 pi/k_c (logarithm) = 68.0 nm
half-pitch (logarithm) = 34.0 nm
gain in k_c per decade of loss = 0.07675 1/nm
eps'' needed to double k_c = 0.01875
k_c solved at that eps'' = 0.18484 1/nm
retarded amplitude at k_c, film replaced by host = 0.00495
line image FWHM of |Ex|^2, quadrature = 26.6 nm
line image FWHM of |Ex|^2, formula = 26.6 nm
RETARDATION
K^2/k_c^2 at the logarithmic cutoff = 0.0833
k_c with retardation = 0.09577 1/nm
period with retardation = 65.6 nm
k d | abs(T) quasi-static | abs(T) retarded
1.5 | 0.932 | 2.378
2.0 | 0.829 | 1.351
2.5 | 0.638 | 0.800
3.0 | 0.391 | 0.419
3.5 | 0.191 | 0.192
eps'' | k_c quasi-static | k_c retarded (1/nm)
0.300 | 0.09268 | 0.09577
0.100 | 0.12907 | 0.12777
0.030 | 0.16918 | 0.15239
0.010 | 0.20579 | 0.15915
0.003 | 0.24593 | 0.16017
0.001 | 0.28255 | 0.16027
lossless retarded ceiling = 0.16028 1/nm
ceiling from small-K estimate = 0.16147 1/nm
period at the ceiling = 39.2 nm
OTHER NEGLECTED EFFECTS (rough inputs)
retarded k_c, eps' = -2.2: 0.08713 1/nm
retarded k_c, eps' = -2.6: 0.09941 1/nm
Fermi velocity = 1.4e+06 m/s
free-electron plasma energy = 9.0 eV
added eps'' for an assumed face-collision rate v_F/d = 0.0635
retarded k_c with it = 0.09005 1/nm
nonlocality v_F k_c/omega = 0.0251
k_c times 1 nm roughness = 0.0924
quasi-static k_c with mask = 0.08871 1/nm
k_c: retardation, faces, mask = 0.08325 1/nm
period for that k_c = 75.5 nm
all assertions hold
```
